# Bateman Kinetics of Trimethylgallium Methyl Loss, Including Coincident Rate Constants: a numerical check

```python
"""Successive first-order methyl loss from trimethylgallium.

Chain: Ga(CH3)3 -> Ga(CH3)2 -> GaCH3 -> Ga, one CH3 released per step,
with rate constants k1, k2, k3 (1/s). Amounts per initial Ga(CH3)3:
a, b, c, d for the four gallium species in this order; m = methyl released.
Result under test: the Bateman expressions for distinct constants, and their
finite limits when two or three of the constants coincide.
"""
import numpy as np
import mpmath as mp
from scipy.integrate import dblquad
from scipy.linalg import expm
from scipy.optimize import minimize_scalar

mp.mp.dps = 100


def pair_kernel(p, q, t):
    if p == q:
        return t * np.exp(-p * t)
    return (np.exp(-p * t) - np.exp(-q * t)) / (q - p)


def repeated_terms(p, r, t):
    """The two terms of the kernel with p repeated and r single."""
    first = t * np.exp(-p * t) / (r - p)
    second = -(np.exp(-p * t) - np.exp(-r * t)) / (r - p)**2
    return first, second


def distinct_terms(k, t):
    return [np.exp(-k[i] * t)
            / np.prod([k[j] - k[i] for j in range(3) if j != i])
            for i in range(3)]


def triple_kernel(k, t):
    k1, k2, k3 = k
    if k1 == k2 == k3:
        return t**2 * np.exp(-k1 * t) / 2
    if k1 == k2:
        return sum(repeated_terms(k1, k3, t))
    if k2 == k3:
        return sum(repeated_terms(k2, k1, t))
    if k1 == k3:
        return sum(repeated_terms(k1, k2, t))
    return sum(distinct_terms(k, t))


def closed_form(k, t):
    a = np.exp(-k[0] * t)
    b = k[0] * pair_kernel(k[0], k[1], t)
    c = k[0] * k[1] * triple_kernel(k, t)
    d = 1 - a - b - c
    return np.array([a, b, c, d, b + 2 * c + 3 * d])


def from_rate_equations(k, t):
    """Propagate the rate equations; the last row integrates CH3 release."""
    k1, k2, k3 = k
    rates = np.array([[-k1, 0, 0, 0, 0],
                      [k1, -k2, 0, 0, 0],
                      [0, k2, -k3, 0, 0],
                      [0, 0, k3, 0, 0],
                      [k1, k2, k3, 0, 0]], dtype=float)
    return expm(rates * t)[:, 0]


def bateman_precise(k, t):
    """Distinct-constant b, c, d evaluated with many digits."""
    k = [mp.mpf(x) for x in k]
    t = mp.mpf(t)
    e = [mp.exp(-x * t) for x in k]
    b = k[0] * (e[0] - e[1]) / (k[1] - k[0])
    c = mp.mpf(0)
    d = mp.mpf(1)
    for i in range(3):
        others = [k[j] for j in range(3) if j != i]
        gaps = (others[0] - k[i]) * (others[1] - k[i])
        c += k[0] * k[1] * e[i] / gaps
        d -= e[i] * others[0] * others[1] / gaps
    return b, c, d


def stable_b(k1, k2, t):
    x = (k2 - k1) * t / 2
    ratio = np.sinh(x) / x if x != 0 else 1.0
    return k1 * t * np.exp(-(k1 + k2) * t / 2) * ratio


cases = {
    "all distinct": (2.0, 5.0, 1.0),
    "k1=k2": (2.0, 2.0, 1.0),
    "k2=k3": (2.0, 1.0, 1.0),
    "k1=k3": (2.0, 5.0, 2.0),
    "all equal": (2.0, 2.0, 2.0),
}
t0 = 0.5
k_main = cases["all distinct"]

# Closed forms against the rate equations, and c against the time integral.
for k in cases.values():
    for t in (0.1, t0, 1.0, 3.0):
        assert np.allclose(closed_form(k, t), from_rate_equations(k, t),
                           rtol=0, atol=1e-12)
    integral = dblquad(
        lambda s1, s2: np.exp(-k[0] * s1 - k[1] * (s2 - s1)
                              - k[2] * (t0 - s2)),
        0, t0, 0, lambda s2: s2)[0]
    assert abs(k[0] * k[1] * integral - from_rate_equations(k, t0)[2]) < 1e-10

# The distinct-constant formulas must approach the coincident solutions,
# from either side, when the constants are separated by a tiny amount.
for k in cases.values():
    for sign in (1, -1):
        gap = sign * mp.mpf(10)**(-25)
        near = [mp.mpf(k[i]) * (1 + i * gap) for i in range(3)]
        values = [float(v) for v in bateman_precise(near, t0)]
        assert np.allclose(values, from_rate_equations(k, t0)[1:4],
                           rtol=0, atol=1e-12)

# First-order deviation of b from its coincident limit.
small = mp.mpf(10)**(-20)
for t in (0.2, t0, 1.5):
    b_near = bateman_precise((2, 2 * (1 + small), 1), t)[0]
    b_limit = 2 * mp.mpf(t) * mp.exp(-2 * mp.mpf(t))
    slope = (b_near / b_limit - 1) / small
    assert abs(float(slope) + 2 * t / 2) < 1e-12

# Peak of Ga(CH3)2, located numerically from the rate equations.
peaks = {}
for name in ("all distinct", "k1=k2"):
    k = cases[name]
    if k[0] == k[1]:
        t_peak, b_peak = 1 / k[0], np.exp(-1)
    else:
        t_peak = np.log(k[1] / k[0]) / (k[1] - k[0])
        b_peak = (k[0] / k[1])**(k[1] / (k[1] - k[0]))
    found = minimize_scalar(lambda t: -from_rate_equations(k, t)[1],
                            bounds=(0.01, 3), method="bounded",
                            options={"xatol": 1e-9})
    assert abs(found.x - t_peak) < 1e-6
    assert abs(-found.fun - b_peak) < 1e-11
    peaks[name] = (t_peak, b_peak)

# Loss of digits in double precision when k1 and k2 nearly coincide.
k_near = 2 * (1 + 1e-12)
error_direct = error_stable = 0.0
for t in np.linspace(0.1, 2.0, 20):
    t = float(t)
    reference = bateman_precise((2.0, k_near, 1.0), t)[0]
    direct = 2.0 * pair_kernel(2.0, k_near, t)
    stable = stable_b(2.0, k_near, t)
    error_direct = max(error_direct,
                       float(abs(mp.mpf(float(direct)) / reference - 1)))
    error_stable = max(error_stable,
                       float(abs(mp.mpf(float(stable)) / reference - 1)))
assert error_direct > 1e-6
assert error_stable < 1e-14
for t in (0.2, t0, 2.0):
    assert abs(stable_b(2.0, 5.0, t)
               - from_rate_equations(k_main, t)[1]) < 1e-12

print("Model constants k1, k2, k3 (1/s):", *k_main)
print(f"Observation time: {t0} s")
for i in range(3):
    print(f"exp(-k{i + 1} t) = {np.exp(-k_main[i] * t0):.6f} (dimensionless)")
for i, term in enumerate(distinct_terms(k_main, t0)):
    print(f"distinct kernel of c, term {i + 1}: {term:+.6f} s^2")
print(f"distinct kernel of c, sum: {triple_kernel(k_main, t0):.6f} s^2")

print("Amounts per initial Ga(CH3)3 at the observation time:")
print("case; k1,k2,k3 (1/s); Ga(CH3)3, Ga(CH3)2, GaCH3, Ga, CH3 released")
for name, k in cases.items():
    row = "  ".join(f"{v:.6f}" for v in closed_form(k, t0))
    print(f"{name}; {k[0]:g},{k[1]:g},{k[2]:g}; {row}")

print("Time profile, distinct constants: t (s); same five amounts")
for t in (0.1, 0.25, 0.5, 1.0, 2.0, 4.0):
    row = "  ".join(f"{v:.6f}" for v in closed_form(k_main, t))
    print(f"{t:.2f}; {row}")

first, second = repeated_terms(2.0, 1.0, t0)
print(f"k1=k2 kernel of c, t*exp term: {first:+.6f} s^2")
print(f"k1=k2 kernel of c, difference term: {second:+.6f} s^2")
print(f"k1=k2 kernel of c, sum: {first + second:.6f} s^2")

print("Approach to k1=k2=2 1/s, k3=1 1/s, with k2=2(1+eps) 1/s:")
print("eps; Ga(CH3)2; GaCH3; Ga; (b/b_limit-1)/eps")
b_lim = closed_form(cases["k1=k2"], t0)[1]
for eps in (0.1, 0.01, 0.001):
    v = closed_form((2.0, 2 * (1 + eps), 1.0), t0)
    print(f"{eps:g}; {v[1]:.6f}; {v[2]:.6f}; {v[3]:.6f}; "
          f"{(v[1] / b_lim - 1) / eps:.5f}")

for name, (t_peak, b_peak) in peaks.items():
    print(f"Ga(CH3)2 peak, {name}: t = {t_peak:.6f} s, amount = {b_peak:.6f}")
print("Largest relative error of b at eps=1e-12, t from 0.1 to 2 s:")
print(f"direct difference: {error_direct:.1e}")
print(f"sinh form: {error_stable:.1e}")
print("tests ok")
```

Printed output:

```
Model constants k1, k2, k3 (1/s): 2.0 5.0 1.0
Observation time: 0.5 s
exp(-k1 t) = 0.367879 (dimensionless)
exp(-k2 t) = 0.082085 (dimensionless)
exp(-k3 t) = 0.606531 (dimensionless)
distinct kernel of c, term 1: -0.122626 s^2
distinct kernel of c, term 2: +0.006840 s^2
distinct kernel of c, term 3: +0.151633 s^2
distinct kernel of c, sum: 0.035847 s^2
Amounts per initial Ga(CH3)3 at the observation time:
case; k1,k2,k3 (1/s); Ga(CH3)3, Ga(CH3)2, GaCH3, Ga, CH3 released
all distinct; 2,5,1; 0.367879  0.190530  0.358466  0.083125  1.156836
k1=k2; 2,2,1; 0.367879  0.367879  0.218846  0.045395  0.941757
k2=k3; 2,1,1; 0.367879  0.477302  0.129228  0.025590  0.812529
k1=k3; 2,5,2; 0.367879  0.190530  0.295583  0.146008  1.219719
all equal; 2,2,2; 0.367879  0.367879  0.183940  0.080301  0.976663
Time profile, distinct constants: t (s); same five amounts
0.10; 0.818731  0.141467  0.038433  0.001369  0.222441
0.25; 0.606531  0.213351  0.163987  0.016132  0.589720
0.50; 0.367879  0.190530  0.358466  0.083125  1.156836
1.00; 0.135335  0.085732  0.474196  0.304737  1.948335
2.00; 0.018316  0.012180  0.277324  0.692180  2.643369
4.00; 0.000335  0.000224  0.044671  0.954770  2.953875
k1=k2 kernel of c, t*exp term: -0.183940 s^2
k1=k2 kernel of c, difference term: +0.238651 s^2
k1=k2 kernel of c, sum: 0.054711 s^2
Approach to k1=k2=2 1/s, k3=1 1/s, with k2=2(1+eps) 1/s:
eps; Ga(CH3)2; GaCH3; Ga; (b/b_limit-1)/eps
0.1; 0.350084; 0.233235; 0.048802; -0.48374
0.01; 0.366046; 0.220331; 0.045743; -0.49834
0.001; 0.367696; 0.218995; 0.045430; -0.49983
Ga(CH3)2 peak, all distinct: t = 0.305430 s, amount = 0.217153
Ga(CH3)2 peak, k1=k2: t = 0.500000 s, amount = 0.367879
Largest relative error of b at eps=1e-12, t from 0.1 to 2 s:
direct difference: 2.9e-04
sinh form: 2.3e-16
tests ok
```
